# Permittivity and interlayer thickness from equivalent-thickness plots, with the intercept bias: verification in Python

```python
"""
Equivalent thickness E = k_ref*eps0/C of a high-k film on an interlayer.
Result under test: if film permittivity depends on total film thickness t as
k(t) = k0 + a*t, the straight line through samples 1 and 2 has the intercept
    E_IL + k_ref*a*t1*t2/(k(t1)*k(t2)),   E_IL = k_ref*t_IL/k_IL,
and the apparent permittivity k(t1)*k(t2)/k0.
t_IL, k_IL: interlayer thickness and relative permittivity.
k_ref: reference relative permittivity that defines equivalent thickness.
Lengths are in nm; capacitance per area divided by eps0 is in 1/nm.
The capacitances come from a numerical solution of the Poisson equation.
"""
import numpy as np
from itertools import combinations
from scipy.linalg import solveh_banded
from scipy.constants import epsilon_0

K_REF = 3.9
CELLS = 200
# Converts capacitance/eps0 in 1/nm to microfarad per square centimetre.
TO_MICROFARAD = epsilon_0 * 1e9 * 100


def gate_charge(cell_capacitance, voltage, sheet_charge):
    """Gate charge/eps0; substrate grounded, sheet charge at the interface."""
    c = cell_capacitance
    bands = np.zeros((2, len(c) - 1))
    bands[0] = c[:-1] + c[1:]
    bands[1, :-1] = -c[1:-1]
    source = np.zeros(len(c) - 1)
    source[0] = c[0] * voltage
    source[CELLS - 1] += sheet_charge
    potential = solveh_banded(bands, source, lower=True)
    return c[0] * (voltage - potential[0])


def poisson_eot(t, k_profile, t_il, k_il, sheet_charge=0.0, c_semi=None):
    """Equivalent thickness from the change of gate charge with voltage."""
    h_film, h_il = t / CELLS, t_il / CELLS
    z = (np.arange(CELLS) + 0.5) * h_film
    cells = np.concatenate([k_profile(z) / h_film,
                            np.full(CELLS, k_il / h_il)])
    if c_semi is not None:
        cells = np.append(cells, c_semi)
    change = (gate_charge(cells, 1.0, sheet_charge)
              - gate_charge(cells, 0.0, sheet_charge))
    return K_REF / change


def uniform(k):
    return lambda z: np.full_like(z, k)


def line(t, e):
    """Least-squares slope and intercept."""
    slope, intercept = np.polyfit(t, e, 1)
    return slope, intercept


def series_eot(t, k0, a, t_il, k_il):
    """Data for films whose uniform permittivity depends on thickness."""
    return np.array([poisson_eot(x, uniform(k0 + a * x), t_il, k_il)
                     for x in t])


def pair_bias(t1, t2, k0, a):
    return K_REF * a * t1 * t2 / ((k0 + a * t1) * (k0 + a * t2))


def least_squares_bias(t, k0, a):
    pairs = list(combinations(t, 2))
    weights = [(x - y) ** 2 for x, y in pairs]
    return np.average([pair_bias(x, y, k0, a) for x, y in pairs],
                      weights=weights)


def three_point(t, e):
    """Recover k0, a and E_IL from three equivalent thicknesses."""
    s12 = (e[1] - e[0]) / (t[1] - t[0])
    s23 = (e[2] - e[1]) / (t[2] - t[1])
    r = s12 / s23
    beta = (r - 1) / (t[2] - r * t[0])
    k0 = K_REF / (s12 * (1 + beta * t[0]) * (1 + beta * t[1]))
    e_il = e[0] - K_REF * t[0] / (k0 * (1 + beta * t[0]))
    return k0, beta * k0, e_il


# Model parameters of the worked example
t_il, k_il, k0, a = 0.8, 5.0, 16.0, 1.0
t = np.array([2.0, 3.0, 4.0, 5.0, 6.0])
e_il = K_REF * t_il / k_il

# Constant permittivity: slope, intercept, fixed charge, ambiguity
e_const = series_eot(t, 20.0, 0.0, t_il, k_il)
slope_c, icpt_c = line(t, e_const)
assert np.ptp(np.diff(e_const)) < 1e-7
assert abs(K_REF / slope_c - 20.0) < 1e-5
assert abs(icpt_c * k_il / K_REF - t_il) < 1e-6
charged = poisson_eot(4.0, uniform(20.0), t_il, k_il, sheet_charge=0.3)
assert abs(charged - e_const[2]) < 1e-7
twin = series_eot(t, 20.0, 0.0, 2 * t_il, 2 * k_il)
assert np.max(np.abs(twin - e_const)) < 1e-7

# Series capacitance of the semiconductor shifts only the intercept
c_semi_uf = 10.0
c_semi = c_semi_uf / TO_MICROFARAD
e_semi = [poisson_eot(x, uniform(20.0), t_il, k_il, c_semi=c_semi) for x in t]
slope_s, icpt_s = line(t, e_semi)
semi_shift = K_REF / c_semi
assert abs(slope_s - slope_c) < 1e-7
assert abs(icpt_s - icpt_c - semi_shift) < 1e-6

# Thickness-dependent permittivity, both signs, uneven thicknesses
uneven = np.array([1.5, 2.2, 4.1, 7.0])
for a_test in (1.0, -0.8):
    data = series_eot(uneven, k0, a_test, t_il, k_il)
    k_film = k0 + a_test * uneven
    for i, j in combinations(range(len(uneven)), 2):
        s, b = line(uneven[[i, j]], data[[i, j]])
        assert abs(b - e_il - pair_bias(uneven[i], uneven[j], k0, a_test)) < 1e-6
        assert abs(K_REF / s - k_film[i] * k_film[j] / k0) < 1e-4
    fit_bias = line(uneven, data)[1] - e_il
    assert abs(fit_bias - least_squares_bias(uneven, k0, a_test)) < 1e-6
    assert fit_bias * a_test > 0
    found = three_point(uneven[:3], data[:3])
    assert np.allclose(found, (k0, a_test, e_il), rtol=0, atol=1e-4)

# Tangent limit of the bias, from closely spaced numerical samples
near = np.array([3.95, 4.05])
b_near = line(near, series_eot(near, k0, a, t_il, k_il))[1]
tangent_bias = K_REF * a * 4.0**2 / (k0 + a * 4.0) ** 2
assert abs(b_near - e_il - tangent_bias) < 1e-4

# Permittivity graded with position inside each film
ends = t[[0, -1]]


def graded_eot(gradient):
    return np.array([poisson_eot(x, lambda z: k0 + gradient * z, t_il, k_il)
                     for x in ends])


e_graded = graded_eot(a)
closed = e_il + K_REF / a * np.log(1 + a * ends / k0)
assert np.max(np.abs(e_graded - closed)) < 1e-5
graded_bias = line(ends, e_graded)[1] - e_il
weak = 0.01
weak_graded = line(ends, graded_eot(weak))[1] - e_il
weak_uniform = line(ends, series_eot(ends, k0, weak, t_il, k_il))[1] - e_il
weak_ratio = weak_graded / weak_uniform
assert abs(weak_ratio - 0.5) < 0.01

# Worked example
e = series_eot(t, k0, a, t_il, k_il)
k_film = k0 + a * t
slope_2, icpt_2 = line(ends, e[[0, -1]])
slope_n, icpt_n = line(t, e)
residual = e - (slope_n * t + icpt_n)
assert K_REF / slope_2 > k_film.max()
assert np.max(np.abs(residual)) < 0.2 * (icpt_n - e_il)
pick = [0, 2, 4]
k0_found, a_found, e_il_found = three_point(t[pick], e[pick])
assert np.allclose((k0_found, a_found, e_il_found), (k0, a, e_il), atol=1e-4)
error = 0.01
shifted = {}
for sign in (1, -1):
    e_bad = e[pick].copy()
    e_bad[1] += sign * error
    shifted[sign] = three_point(t[pick], e_bad)

print(f"reference relative permittivity: {K_REF:.1f}")
print(f"interlayer thickness: {t_il:.3f} nm")
print(f"interlayer relative permittivity: {k_il:.1f}")
print(f"k0: {k0:.1f}")
print(f"a: {a:.1f} per nm")
print(f"true interlayer equivalent thickness: {e_il:.4f} nm")
for x, k, y in zip(t, k_film, e):
    print(f"film {x:.0f} nm: k = {k:.1f}, E = {y:.4f} nm, "
          f"C = {K_REF / y * TO_MICROFARAD:.3f} uF/cm^2")
print(f"end-point line, slope: {slope_2:.5f}")
print(f"end-point line, intercept: {icpt_2:.4f} nm")
print(f"end-point line, intercept bias: {icpt_2 - e_il:.4f} nm")
print(f"end-point line, apparent permittivity: {K_REF / slope_2:.2f}")
print(f"end-point line, interlayer: {icpt_2 * k_il / K_REF:.4f} nm")
print(f"least squares, slope: {slope_n:.5f}")
print(f"least squares, intercept: {icpt_n:.4f} nm")
print(f"least squares, intercept bias: {icpt_n - e_il:.4f} nm")
print(f"bias from pair-average formula: {least_squares_bias(t, k0, a):.4f} nm")
print(f"least squares, apparent permittivity: {K_REF / slope_n:.2f}")
print(f"least squares, interlayer: {icpt_n * k_il / K_REF:.4f} nm")
print(f"least squares, largest residual: {np.max(np.abs(residual)):.4f} nm")
print(f"least squares, R squared: {np.corrcoef(t, e)[0, 1]**2:.5f}")
print(f"tangent bias at 4 nm: {tangent_bias:.4f} nm")
print(f"three-point (2, 4, 6 nm) k0: {k0_found:.3f}")
print(f"three-point a: {a_found:.3f} per nm")
print(f"three-point interlayer E: {e_il_found:.4f} nm")
print(f"error put on E of the 4 nm film: {error:.2f} nm")
for sign, label in ((1, "plus"), (-1, "minus")):
    print(f"{label} error: k0 = {shifted[sign][0]:.2f}, "
          f"a = {shifted[sign][1]:.3f} per nm, "
          f"interlayer E = {shifted[sign][2]:.4f} nm")
print(f"position-graded film, end-point bias: {graded_bias:.4f} nm")
print(f"weak gradient for bias ratio: {weak:.2f} per nm")
print(f"bias ratio graded/uniform, weak gradient: {weak_ratio:.4f}")
print(f"semiconductor capacitance: {c_semi_uf:.1f} uF/cm^2")
print(f"intercept shift from semiconductor: {semi_shift:.4f} nm")
print("all good")
```

Output:

```
reference relative permittivity: 3.9
interlayer thickness: 0.800 nm
interlayer relative permittivity: 5.0
k0: 16.0
a: 1.0 per nm
true interlayer equivalent thickness: 0.6240 nm
film 2 nm: k = 18.0, E = 1.0573 nm, C = 3.266 uF/cm^2
film 3 nm: k = 19.0, E = 1.2398 nm, C = 2.785 uF/cm^2
film 4 nm: k = 20.0, E = 1.4040 nm, C = 2.459 uF/cm^2
film 5 nm: k = 21.0, E = 1.5526 nm, C = 2.224 uF/cm^2
film 6 nm: k = 22.0, E = 1.6876 nm, C = 2.046 uF/cm^2
end-point line, slope: 0.15758
end-point line, intercept: 0.7422 nm
end-point line, intercept bias: 0.1182 nm
end-point line, apparent permittivity: 24.75
end-point line, interlayer: 0.9515 nm
least squares, slope: 0.15734
least squares, intercept: 0.7589 nm
least squares, intercept bias: 0.1349 nm
bias from pair-average formula: 0.1349 nm
least squares, apparent permittivity: 24.79
least squares, interlayer: 0.9730 nm
least squares, largest residual: 0.0163 nm
least squares, R squared: 0.99649
tangent bias at 4 nm: 0.1560 nm
three-point (2, 4, 6 nm) k0: 16.000
three-point a: 1.000 per nm
three-point interlayer E: 0.6240 nm
error put on E of the 4 nm film: 0.01 nm
plus error: k0 = 13.66, a = 1.222 per nm, interlayer E = 0.5731 nm
minus error: k0 = 18.54, a = 0.733 per nm, interlayer E = 0.6674 nm
position-graded film, end-point bias: 0.0680 nm
weak gradient for bias ratio: 0.01 per nm
bias ratio graded/uniform, weak gradient: 0.5008
semiconductor capacitance: 10.0 uF/cm^2
intercept shift from semiconductor: 0.3453 nm
all good
```
